# Grid terms in Kohn–Sham nuclear gradients with atom-centred quadrature: a program that tests the result

```python
# Nuclear gradient of a Kohn-Sham energy with atom-centred (Becke) quadrature, atomic units.
#   Exc = sum_A sum_{g in A} q_g w_A(r_g;R) f(r_g;R,P),  r_g = R_A + s_g,  f = rho*eps_xc
# Result under test (d_B: derivative wrt nucleus R_B at fixed r and density matrix P):
#   dExc/dR_B = basis + fmove + wexp + wmove
#   basis = sum_g q w d_B f        fmove = sum_{g in B} q w grad f
#   wexp  = sum_g q f d_B w        wmove = sum_{g in B} q f grad w
# The full gradient equals the derivative of the SCF energy and sums to zero over nuclei;
# zero sum alone is not sufficient; torque = -sum_g q s x grad(w f) is not zero.
# s_g, q_g: fixed offsets and weights; w_A: Becke partition; W = P F P / 2.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, dft
from pyscf.dft import libxc, numint

XC, RM, NAT = 'pbe,pbe', 0.6, 3
R0 = np.array([[0., 0., 0.], [1.5, 0.3, 1.0], [-1.3, 0.5, 1.2]])
mol0 = gto.M(atom=list(zip(['O', 'H', 'H'], R0.tolist())), basis='6-31g', unit='Bohr', verbose=0)
ZN = mol0.atom_charges().astype(float)
SL = [slice(a[2], a[3]) for a in mol0.aoslice_by_atom()]
def molecule(R): return mol0.set_geom_(np.array(R), unit='Bohr', inplace=False)

def make_grid(nr, nt):
    th = np.arange(1, nr + 1) * np.pi / (nr + 1); x = np.cos(th)
    r = RM * (1 + x) / (1 - x)
    qr = np.pi / (nr + 1) * np.sin(th) * 2 * RM / (1 - x)**2 * r**2
    ct, wt = np.polynomial.legendre.leggauss(nt); st = np.sqrt(1 - ct**2)
    ph = 2 * np.pi * (np.arange(2 * nt) + 0.5) / (2 * nt)
    ang = np.stack([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)),
                    np.outer(ct, np.ones_like(ph))], -1).reshape(-1, 3)
    qa = np.repeat(wt, 2 * nt) * np.pi / nt
    s = (r[:, None, None] * ang[None]).reshape(-1, 3); q = np.outer(qr, qa).ravel()
    return np.tile(s, (NAT, 1)), np.tile(q, NAT), np.repeat(np.arange(NAT), len(q))

def becke(pts, R, own, deriv=False):
    N = len(pts); idx = np.arange(N)
    d = pts[None] - R[:, None]; dist = np.linalg.norm(d, axis=2); u = d / dist[..., None]
    s = np.ones((NAT, NAT, N)); keep = {}
    p = lambda m: 1.5 * m - 0.5 * m**3
    for C in range(NAT):
        for D in range(NAT):
            if C != D:
                v = R[C] - R[D]; L = np.linalg.norm(v); mu = (dist[C] - dist[D]) / L
                p1 = p(mu); p2 = p(p1); s[C, D] = 0.5 * (1 - p(p2))
                keep[C, D] = (v, L, mu, -27 / 16 * (1 - mu**2) * (1 - p1**2) * (1 - p2**2))
    cell = s.prod(axis=1); Z = cell.sum(0); w = cell[own, idx] / Z
    if not deriv: return w
    assert Z.min() >= 2.0**(1 - NAT) - 1e-14
    dR = np.zeros((NAT, NAT, N, 3)); dr = np.zeros((NAT, N, 3))
    for (C, D), (v, L, mu, sp) in keep.items():
        k = (sp * np.prod(np.delete(s[C], D, axis=0), axis=0))[:, None]
        dR[C, C] += k * (-u[C] / L - mu[:, None] * v / L**2)
        dR[C, D] += k * (u[D] / L + mu[:, None] * v / L**2)
        dr[C] += k * (u[C] - u[D]) / L
    wR = (dR[own, :, idx] - w[:, None, None] * dR.sum(0).transpose(1, 0, 2)) / Z[:, None, None]
    wr = (dr[own, idx] - w[:, None] * dr.sum(0)) / Z[:, None]
    return w, wR, wr

def xc_fields(ao, P):
    c = ao[0] @ P; rho = (ao[0] * c).sum(1); gr = 2 * np.einsum('ign,gn->ig', ao[1:4], c)
    m = rho > 1e-12; f, vr, vs = (np.zeros_like(rho) for _ in range(3))
    e, v = libxc.eval_xc(XC, np.ascontiguousarray(np.vstack([rho[None], gr])[:, m]), spin=0, deriv=1)[:2]
    f[m], vr[m], vs[m] = rho[m] * e, v[0], v[1]
    return rho, gr, c, f, vr, vs

def exc_split(Rbasis, Rfpts, Rw, Rwpts, grid, P):
    # the quadrature from its definition, its four geometric arguments kept independent
    s, q, own = grid
    ao = numint.eval_ao(molecule(Rbasis), Rfpts[own] + s, deriv=1)
    return np.sum(q * becke(Rwpts[own] + s, Rw, own) * xc_fields(ao, P)[3])

def run_scf(R, grid, P):
    s, q, own = grid; mol = molecule(R); pts = R[own] + s
    Wt = q * becke(pts, R, own); ao = numint.eval_ao(mol, pts, deriv=1)
    S = mol.intor('int1e_ovlp'); h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    eri = mol.intor('int2e'); no = mol.nelectron // 2; Fs, Es = [], []
    for it in range(100):
        rho, gr, c, f, vr, vs = xc_fields(ao, P)
        t = ao[0] * (0.5 * Wt * vr)[:, None] + np.einsum('ig,ign->gn', 2 * Wt * vs * gr, ao[1:4])
        V = ao[0].T @ t; V = V + V.T
        J = np.einsum('ijkl,kl->ij', eri, P); F = h + J + V; err = F @ P @ S - S @ P @ F
        if it > 0:
            if abs(err).max() < 1e-9:
                E = np.sum(P * (h + 0.5 * J)) + Wt @ f + mol.energy_nuc()
                return dict(E=E, P=P, W=0.5 * P @ F @ P, N=Wt @ rho, Exc=Wt @ f, V=V)
            Fs = (Fs + [F])[-6:]; Es = (Es + [err.ravel()])[-6:]
            B = np.array(Es) @ np.array(Es).T; D = np.sqrt(np.diag(B))
            co = np.linalg.lstsq(B / np.outer(D, D), 1 / D, rcond=1e-13)[0] / D
            F = np.einsum('i,ijk->jk', co / co.sum(), np.array(Fs))
        C = eigh(F, S)[1][:, :no]; P = 2 * C @ C.T
    raise RuntimeError('SCF not converged')

def xc_terms(R, grid, P):
    s, q, own = grid; pts = R[own] + s
    w, wR, wr = becke(pts, R, own, True); ao = numint.eval_ao(molecule(R), pts, deriv=2)
    rho, gr, c, f, vr, vs = xc_fields(ao, P)
    dc = [ao[1 + j] @ P for j in range(3)]; H = [[4, 5, 6], [5, 7, 8], [6, 8, 9]]
    def chain(sl, sign):
        out = np.zeros((len(q), 3))
        for i in range(3):
            out[:, i] = vr * (ao[1 + i][:, sl] * c[:, sl]).sum(1)
            for j in range(3):
                out[:, i] += 2 * vs * gr[j] * (ao[H[i][j]][:, sl] * c[:, sl]
                                               + ao[1 + i][:, sl] * dc[j][:, sl]).sum(1)
        return 2 * sign * out
    gf = chain(slice(None), 1.0)
    T = dict(basis=np.array([(q * w) @ chain(SL[B], -1.0) for B in range(NAT)]),
             fmove=np.array([(q * w * (own == B)) @ gf for B in range(NAT)]),
             wexp=np.einsum('g,gbi->bi', q * f, wR),
             wmove=np.array([(q * f * (own == B)) @ wr for B in range(NAT)]))
    tq = -np.cross(s, q[:, None] * (w[:, None] * gf + f[:, None] * wr)).sum(0)
    return T, tq, abs(wr + wR.sum(1)).max()

def analytic_part(R, P, W):
    mol = molecule(R); g = np.zeros((NAT, 3)); n = mol.nao
    h1 = mol.intor('int1e_ipkin') + mol.intor('int1e_ipnuc'); s1 = mol.intor('int1e_ipovlp')
    j1 = np.einsum('xijkl,kl->xij', mol.intor('int2e_ip1').reshape(3, n, n, n, n), P)
    for B in range(NAT):
        g[B] = (-2 * np.einsum('xij,ij->x', (h1 + j1)[:, SL[B]], P[SL[B]])
                + 2 * np.einsum('xij,ij->x', s1[:, SL[B]], W[SL[B]]))
        with mol.with_rinv_origin(R[B]):
            g[B] += -2 * ZN[B] * np.einsum('xij,ij->x', mol.intor('int1e_iprinv'), P)
        for A in range(NAT):
            if A != B: g[B] -= ZN[A] * ZN[B] * (R[B] - R[A]) / np.linalg.norm(R[B] - R[A])**3
    return g

def fd(fun, h):
    g = np.zeros((NAT, 3))
    for B in range(NAT):
        for i in range(3):
            e = np.zeros((NAT, 3)); e[B, i] = h
            g[B, i] = (8 * (fun(R0 + e) - fun(R0 - e)) - fun(R0 + 2 * e) + fun(R0 - 2 * e)) / (12 * h)
    return g

vec = lambda v: ' '.join('%11.7f' % x for x in v)
net = lambda g: np.linalg.norm(g.sum(0))
names = ['O ', 'H1', 'H2']
print('H2O PBE/6-31G, %d basis functions, r_m = %.1f bohr' % (mol0.nao, RM))
for a in range(NAT): print('R %s (bohr): %s' % (names[a], vec(R0[a])))
b1, b2 = np.linalg.norm(R0[1]), np.linalg.norm(R0[2])
print('OH1 %.4f bohr, OH2 %.4f bohr, angle %.2f deg' % (b1, b2, np.degrees(np.arccos(R0[1] @ R0[2] / b1 / b2))))

sizes = [(20, 6), (35, 10), (50, 14)]; res = []; P = scf.hf.init_guess_by_minao(mol0); Pguess = P
for nr, nt in sizes:
    gd = make_grid(nr, nt); r = run_scf(R0, gd, P); P = r['P']
    T, tq, winv = xc_terms(R0, gd, P); a = analytic_part(R0, P, r['W'])
    r.update(grid=gd, T=T, tq=tq, winv=winv, a=a, g=a + sum(T.values())); res.append(r)
c, fine = res[0], res[-1]; gd, P, T, g = c['grid'], c['P'], c['T'], c['g']

# own quadrature code against the library integrator on the library's own grid
lg = dft.gen_grid.Grids(mol0); lg.level = 4; lg.build()
_, exc_lib, v_lib = numint.NumInt().nr_rks(mol0, lg, XC, fine['P'])
assert abs(exc_lib - fine['Exc']) < 1e-3 and abs(v_lib - fine['V']).max() < 1e-3
print('Exc fine grid %.6f, library grid %.6f hartree' % (fine['Exc'], exc_lib))

print('coarse grid 20x6x12 per atom, %d points; gradients in hartree/bohr (x y z)' % len(gd[1]))
print('E = %.8f hartree, Exc = %.8f hartree, N = %.6f electrons' % (c['E'], c['Exc'], c['N']))
num = {}
for k, key in enumerate(['basis', 'fmove', 'wexp', 'wmove']):
    num[key] = fd(lambda R: exc_split(*[R if m == k else R0 for m in range(4)], gd, P), 2e-4)
    assert abs(num[key] - T[key]).max() < 1e-7
    for a in range(NAT): print('%-5s %s %s' % (key, names[a], vec(T[key][a])))
print('max |term - finite difference| = %.1e' % max(abs(num[k] - T[k]).max() for k in T))
# pairwise cancellation, from the finite-difference terms and from the formulas
assert net(num['basis'] + num['fmove']) < 1e-7 and net(num['wexp'] + num['wmove']) < 1e-7
assert net(T['basis'] + T['fmove']) < 1e-10 and net(T['wexp'] + T['wmove']) < 1e-10
assert c['winv'] < 1e-12 and net(c['a']) < 1e-9
for key in T: print('sum over atoms %-5s %s' % (key, vec(T[key].sum(0))))
print('max |grad w + sum_B d_B w| = %.1e 1/bohr' % c['winv'])
gnum = fd(lambda R: run_scf(R, gd, P)['E'], 1e-3)
assert abs(gnum - g).max() < 1e-7 and net(g) < 1e-9 and net(gnum) < 1e-7
for a in range(NAT): print('non-xc %s %s' % (names[a], vec(c['a'][a])))
for a in range(NAT): print('full   %s %s' % (names[a], vec(g[a])))
for a in range(NAT): print('SCF FD %s %s' % (names[a], vec(gnum[a])))

naive = c['a'] + T['basis']
other = analytic_part(R0, fine['P'], fine['W']) + sum(xc_terms(R0, gd, fine['P'])[0].values())
schemes = [('full', g), ('naive', naive), ('naive minus mean', naive - naive.mean(0)),
           ('basis+fmove only', naive + T['fmove']), ('full, P of fine grid', other)]
for nme, x in schemes:
    print('%-21s |net| %.2e, max error %.2e hartree/bohr' % (nme, net(x), abs(x - gnum).max()))
assert net(naive) > 1e-5 and abs(naive - gnum).max() > 1e-5
assert abs(naive - naive.mean(0) - gnum).max() > 1e-6
assert net(naive + T['fmove']) < 1e-9 and abs(naive + T['fmove'] - gnum).max() > 1e-2
assert net(other) < 1e-9 and abs(other - gnum).max() > 1e-6
ng = net(sum(xc_terms(R0, gd, Pguess)[0].values())); assert ng < 1e-10
print('|net xc gradient|, unconverged guess P: %.1e hartree/bohr' % ng)
conv = pc['Hartree energy in eV'][0] / (pc['Bohr radius'][0] * 1e10)
print('1 hartree/bohr = %.4f eV/A' % conv)
print('naive |net| %.4f eV/A, naive max error %.4f eV/A' % (net(naive) * conv, abs(naive - gnum).max() * conv))

t = np.array([0.37, -1.21, 0.58]); dE = run_scf(R0 + t, gd, P)['E'] - c['E']
dfro = exc_split(R0 + 0.1 * t, R0, R0, R0, gd, P) - c['Exc']
al = np.radians(30.); Q = np.array([[1, 0, 0], [0, np.cos(al), -np.sin(al)], [0, np.sin(al), np.cos(al)]])
dErot = run_scf(R0 @ Q.T, gd, Pguess)['E'] - c['E']
assert abs(dE) < 1e-10 and abs(dfro) > 1e-7 and abs(dErot) > 1e-6
print('t = (0.37,-1.21,0.58) bohr: E(R+t)-E(R) = %.1e hartree' % dE)
print('molecule moved by t/10, grid frozen: dExc = %.2e hartree' % dfro)
print('nuclei rotated 30 deg about x, offsets fixed: dE = %.2e hartree' % dErot)
tnum = np.cross(R0, gnum).sum(0)
assert abs(tnum - c['tq']).max() < 3e-7 and np.linalg.norm(tnum) > 1e-5
print('sum R x g from FD (hartree)  %s' % vec(tnum))
print('-sum q s x grad(wf) (hartree) %s' % vec(c['tq']))

print('grid, E(hartree), then hartree/bohr: naive|net| max|wexp| max|fmove+wmove| max|wmove|; |torque|(hartree)')
rows = []
for (nr, nt), r in zip(sizes, res):
    X = r['T']
    rows.append([net(r['a'] + X['basis']), abs(X['wexp']).max(), abs(X['fmove'] + X['wmove']).max(),
                 abs(X['wmove']).max(), np.linalg.norm(r['tq'])])
    assert net(r['g']) < 1e-9
    print('%dx%dx%d %.6f  %.2e %.2e %.2e %.4f %.2e' % (nr, nt, 2 * nt, r['E'], *rows[-1]))
for k in (0, 1, 2, 4): assert rows[-1][k] < rows[0][k] / 10
assert rows[-1][3] > 0.5 * rows[0][3] and rows[-1][3] > 1e-2
for a in range(NAT): print('full, fine grid %s %s' % (names[a], vec(fine['g'][a])))
print('checks complete')
```

Output:

```
H2O PBE/6-31G, 13 basis functions, r_m = 0.6 bohr
R O  (bohr):   0.0000000   0.0000000   0.0000000
R H1 (bohr):   1.5000000   0.3000000   1.0000000
R H2 (bohr):  -1.3000000   0.5000000   1.2000000
OH1 1.8276 bohr, OH2 1.8385 bohr, angle 100.29 deg
Exc fine grid -9.257312, library grid -9.257309 hartree
coarse grid 20x6x12 per atom, 4320 points; gradients in hartree/bohr (x y z)
E = -76.29827403 hartree, Exc = -9.25754193 hartree, N = 9.998627 electrons
basis O   -0.0328702  -0.1187717  -0.3243027
basis H1   0.2097952   0.0461843   0.1510773
basis H2  -0.1769905   0.0728975   0.1764629
fmove O   -0.0940850  -0.3305752  -0.9103029
fmove H1   0.7254636   0.1182530   0.4093589
fmove H2  -0.6313131   0.2120120   0.4977065
wexp  O    0.0002265   0.0008977  -0.0002122
wexp  H1  -0.0019165   0.0005627   0.0004261
wexp  H2  -0.0009808  -0.0009588   0.0003421
wmove O    0.0971691   0.3298624   0.9086050
wmove H1  -0.7266495  -0.1179290  -0.4111326
wmove H2   0.6321513  -0.2124351  -0.4980285
max |term - finite difference| = 1.8e-11
sum over atoms basis  -0.0000655   0.0003101   0.0032375
sum over atoms fmove   0.0000655  -0.0003101  -0.0032375
sum over atoms wexp   -0.0026709   0.0005016   0.0005561
sum over atoms wmove   0.0026709  -0.0005016  -0.0005561
max |grad w + sum_B d_B w| = 4.4e-16 1/bohr
non-xc O    0.0375431   0.1206636   0.3325326
non-xc H1  -0.2353935  -0.0458899  -0.1537253
non-xc H2   0.1978504  -0.0747737  -0.1788073
full   O    0.0079835   0.0020770   0.0063199
full   H1  -0.0287008   0.0011810  -0.0039956
full   H2   0.0207172  -0.0032580  -0.0023243
SCF FD O    0.0079835   0.0020770   0.0063199
SCF FD H1  -0.0287008   0.0011810  -0.0039956
SCF FD H2   0.0207172  -0.0032580  -0.0023243
full                  |net| 2.02e-15, max error 1.00e-10 hartree/bohr
naive                 |net| 3.25e-03, max error 3.31e-03 hartree/bohr
naive minus mean      |net| 3.47e-18, max error 3.29e-03 hartree/bohr
basis+fmove only      |net| 4.15e-16, max error 9.08e-01 hartree/bohr
full, P of fine grid  |net| 6.60e-15, max error 1.26e-04 hartree/bohr
|net xc gradient|, unconverged guess P: 2.7e-15 hartree/bohr
1 hartree/bohr = 51.4221 eV/A
naive |net| 0.1673 eV/A, naive max error 0.1702 eV/A
t = (0.37,-1.21,0.58) bohr: E(R+t)-E(R) = -1.4e-14 hartree
molecule moved by t/10, grid frozen: dExc = 1.09e-03 hartree
nuclei rotated 30 deg about x, offsets fixed: dE = 1.68e-04 hartree
sum R x g from FD (hartree)    0.0003678  -0.0008684   0.0042586
-sum q s x grad(wf) (hartree)   0.0003678  -0.0008684   0.0042586
grid, E(hartree), then hartree/bohr: naive|net| max|wexp| max|fmove+wmove| max|wmove|; |torque|(hartree)
20x6x12 -76.298274  3.25e-03 1.92e-03 3.08e-03 0.9086 4.36e-03
35x10x20 -76.297911  5.78e-04 4.63e-04 2.31e-04 0.9082 3.32e-04
50x14x28 -76.297902  6.30e-05 5.30e-05 3.63e-05 0.9082 2.55e-05
full, fine grid O    0.0049528   0.0016296   0.0050501
full, fine grid H1  -0.0256763   0.0001933  -0.0026245
full, fine grid H2   0.0207235  -0.0018229  -0.0024256
checks complete
```
